# Why a sharp quantum-well gain edge gives a divergent linewidth enhancement factor

**Question.** In the simplest model of a quantum-well laser, one conduction subband and one valence subband give a gain spectrum that starts abruptly at the band edge and is largest there. Why does the linewidth enhancement factor diverge logarithmically at that gain peak, and what does broadening do to it?

**Answer.**

## The mechanism

Added carriers change the gain at many photon energies. By causality, the index change at one energy $E$ collects contributions from the gain changes at all other energies $E'$, with a weight that behaves as $1/(E'-E)$ nearby. Contributions from just above and just below $E$ have opposite signs. Where the differential gain is smooth they nearly cancel.

At a sharp edge this cancellation fails. Let $E$ lie a small distance $x$ above the edge. The states within $x$ below $E$ are balanced by those within $x$ above it. The states farther up have no partners, because there are no transitions below the edge. Their contribution is proportional to
$$
\int_{2x}^{b}\frac{dy}{y-x}=\ln\frac{b-x}{x},
$$
where $y$ is energy above the edge and $b$ is a fixed upper limit. Each factor of $e$ in distance contributes equally, so the integral grows without bound as $x\to0$. The differential gain stays finite, and the ratio of index change to gain change diverges.

The cause is therefore the step in the *differential* gain. The gain peak matters because, in this model, it sits at the same energy as the step.

## Definition and signs

Over a length $z$ the field amplitude grows as $\exp(gz/2)$ and its phase is $Enz/(\hbar c)$, where $g$ is the power gain and $n$ the index. The linewidth enhancement factor is minus the ratio of phase change to logarithmic amplitude change when the sheet density $N$ changes:
$$
\alpha=-\frac{2E}{\hbar c}\,\frac{dn/dN}{dg/dN}.
$$

I use the time factor $e^{-i\omega t}$, so that $\varepsilon_2>0$ means absorption. For weak gain on a background index $n_b$,
$$
dn=\frac{d\varepsilon_1}{2n_b},\qquad g=-\frac{E\varepsilon_2}{\hbar c\,n_b}.
$$
Both relations drop terms of relative order $\varepsilon_2/n_b^2$, and $n_b$ is held fixed in the second. In the example below the exact complex square root lowers $\alpha$ by about 3 per cent, from 1.25 to 1.22. Substituting both gives
$$
\alpha=\frac{d\varepsilon_1/dN}{d\varepsilon_2/dN}.
$$
Both derivatives are negative in the case of interest, so $\alpha$ is positive.

## The step in the differential gain

The model has parabolic subbands, transitions that conserve in-plane wavevector $k$, a constant momentum matrix element, and quasi-equilibrium at temperature $T$. The edge $E_t$ is held fixed as $N$ changes. With masses $m_e$, $m_h$ and reduced mass $m_r=m_em_h/(m_e+m_h)$, the transition energy is $E_t+x$, where $x=\hbar^2k^2/2m_r$.

For an optical field of amplitude $\mathcal F$, the golden rule gives the net absorption rate per volume
$$
R=\frac{2\pi}{\hbar}\left(\frac{e\mathcal F}{2m_0\omega}\right)^2|p|^2\,\frac{\rho}{L}\,(1-f_e-f_h),\qquad \rho=\frac{m_r}{\pi\hbar^2}.
$$
Here $L$ is the well width, $p$ the momentum matrix element, and $\rho$ includes spin. The electron and hole occupations are $f_e$ and $f_h$. Equating $\hbar\omega R$ to the absorbed power $\tfrac12\omega\varepsilon_0\varepsilon_2\mathcal F^2$ gives, above the edge,
$$
\varepsilon_2=-\frac{e^2|p|^2m_r}{\varepsilon_0m_0^2E^2L}\,(f_e+f_h-1).
$$
Below the edge it vanishes. Since $g\propto-E\varepsilon_2$, the sharp gain is proportional to
$$
F(x)=\frac{E_t}{E_t+x}\,(f_e+f_h-1),\qquad x>0.
$$
If the edge is inverted, both factors are positive there and decrease with $x$ until the gain reaches zero. The peak is therefore at the edge, reached from above.

Next comes the change with density. The electron density of states is constant, so
$$
N=N_e\ln\!\left(1+e^{\mu_e/kT}\right),\qquad N_e=\frac{m_ekT}{\pi\hbar^2},
$$
with $\mu_e$ measured from the subband edge. Hence
$$
f_e(0)=1-\frac{1}{1+e^{\mu_e/kT}}=1-e^{-N/N_e}.
$$
The holes obey the same relation with $N_h=m_hkT/(\pi\hbar^2)$. Define the scaled differential gain weight
$$
s(x)=\left(\frac{E_t}{E_t+x}\right)^2\frac{\partial(f_e+f_h)}{\partial N},
$$
so that $-d\varepsilon_2/dN=A\,s$ with a constant $A$. Its edge value is
$$
s_0=\frac{e^{-N/N_e}}{N_e}+\frac{e^{-N/N_h}}{N_h}>0.
$$
The differential gain thus jumps from zero to a finite value. Below the edge it is zero, and $\alpha$ is undefined there.

The temperature must be finite. As $T\to0$ at fixed $N$, both $N_e$ and $N_h$ go to zero and $s_0$ vanishes: the edge states are full and cannot respond. The logarithmic law for $\alpha$ then loses its denominator.

## From Kramers-Kronig to the logarithm

The Kramers-Kronig relation for the density derivative is
$$
\frac{d\varepsilon_1}{dN}(E)=\frac{2}{\pi}\,P\!\!\int_{E_t}^{\infty}\frac{E'\,d\varepsilon_2(E')/dN}{E'^2-E^2}\,dE'.
$$
Use $d\varepsilon_2/dN=-As$ and the identity
$$
\frac{2E'}{E'^2-E^2}=\frac1{E'-E}+\frac1{E'+E}.
$$
Dividing by $d\varepsilon_2(E)/dN$ cancels $-A$. With $E'=E_t+y$ and $E=E_t+x$,
$$
\alpha=\frac{1}{\pi s(x)}\left[P\!\!\int_0^\infty\frac{s(y)}{y-x}dy+\int_0^\infty\frac{s(y)}{2E_t+x+y}dy\right].
$$

Split the first integral at a fixed $b>x$, and write $s=s_0+(s-s_0)$ below $b$. The constant part gives $s_0\ln[(b-x)/x]$, which tends to $s_0\ln(b/x)$. Because $s-s_0$ vanishes linearly at the edge, the other pieces have finite limits. Therefore
$$
\alpha(E_t+x)=\frac1\pi\ln\frac{\Lambda}{x}+o(1),\qquad x\to0^+,
$$
with
$$
\ln\Lambda=\ln b+\int_0^b\frac{s/s_0-1}{y}dy+\int_b^\infty\frac{s}{s_0y}dy+\int_0^\infty\frac{s}{s_0(2E_t+y)}dy.
$$
The energy $\Lambda$ does not depend on $b$: the derivative of the first three terms with respect to $b$ is $1/b+(s/s_0-1)/b-s/(s_0b)=0$. The coefficient $1/\pi$ contains no material parameter. Masses, density and temperature enter through $\Lambda$.

## What broadening changes

Let the polarisation decay with dephasing time $T_2$. Multiplying the time response by $e^{-\gamma t/\hbar}$, with $\gamma=\hbar/T_2$, replaces $E$ by $E+i\gamma$ in the response. It remains causal. The scaled response $-A^{-1}d\varepsilon/dN$ becomes
$$
\mathcal R(E)=\frac1\pi\int_0^\infty s(y)\left[\frac1{y-\zeta}+\frac1{2E_t+y+\zeta}\right]dy,\qquad \zeta=x+i\gamma,
$$
and $\alpha=\mathrm{Re}\,\mathcal R/\mathrm{Im}\,\mathcal R$. The same splitting as before, now with $\int_0^bdy/(y-\zeta)=\ln(b-\zeta)-\ln(-\zeta)$, gives near the edge
$$
\mathcal R\simeq\frac{s_0}{\pi}\left[\ln\Lambda-\ln(-x-i\gamma)\right].
$$
The real part contains $\ln\sqrt{x^2+\gamma^2}$, which is finite at $x=0$. The imaginary part is
$$
\mathrm{Im}\,\mathcal R\simeq s_0\left[\frac12+\frac1\pi\arctan\frac{x}{\gamma}\right].
$$
The step has become a smooth rise, with half its height at the nominal edge. There,
$$
\alpha(E_t)\simeq\frac2\pi\ln\frac\Lambda\gamma,\qquad \gamma\to0.
$$

This is not yet the value at the gain peak, because broadening moves the peak upward. For $x$ much smaller than the energy over which $F$ varies, the broadened gain is approximately
$$
F_0\left[\frac12+\frac1\pi\arctan\frac{x}{\gamma}\right]+F_0'x,\qquad F_0'<0,
$$
when also $x\gg\gamma$. Setting its derivative to zero gives
$$
\frac{F_0\gamma}{\pi(x_p^2+\gamma^2)}=|F_0'|,
\qquad x_p\simeq\sqrt{\frac{\gamma F_0}{\pi|F_0'|}}.
$$
As $\gamma\to0$ the peak approaches the edge, but $x_p/\gamma$ grows, in agreement with the assumption. The differential gain at the peak then has nearly its full height, and
$$
\alpha_p\simeq\frac1\pi\ln\frac\Lambda{x_p}=\frac1{2\pi}\ln\frac1\gamma+\text{constant}.
$$
(The energies in the last form are measured in a fixed unit.) For each factor of $e$ by which $\gamma$ is reduced, the value at the true peak rises by $1/(2\pi)$, while the value at the nominal edge rises by $2/\pi$, four times as fast.

Dephasing is not the sole cure. Suppose the edge position varies across the well with a Gaussian distribution of standard deviation $\sigma$. At the mean edge the imaginary part is again halved, and $\ln x$ is replaced by the average of $\ln|\xi|$ over displacements $\xi$. From
$$
\left\langle|\xi/\sigma|^q\right\rangle=\frac{2^{q/2}}{\sqrt\pi}\,\Gamma\!\left(\frac{q+1}{2}\right),
$$
the derivative at $q=0$ gives $\langle\ln|\xi|\rangle=\ln\sigma-(\gamma_{\rm E}+\ln2)/2$, where $\gamma_{\rm E}$ is Euler's constant. Thus
$$
\alpha(E_t)\simeq\frac2\pi\left[\ln\frac\Lambda\sigma+\frac{\gamma_{\rm E}+\ln2}{2}\right].
$$
Either kind of broadening works because it rounds the step.

## The numbers for a well near 1550 nm

Take rough parameters for an InP-based well: $E_t=0.800$ eV, $L=7.0$ nm, $m_e=0.045\,m_0$, in-plane $m_h=0.15\,m_0$, $T=300$ K and $N=1.50\times10^{12}$ cm$^{-2}$. In units of $10^{12}$ cm$^{-2}$, $N_e=0.486$ and $N_h=1.620$. The edge inversion is
$$
1-e^{-1.50/0.486}-e^{-1.50/1.620}=1-0.046-0.396=0.558,
$$
and the edge derivative, per $10^{12}$ cm$^{-2}$, is
$$
s_0=\frac{0.046}{0.486}+\frac{0.396}{1.620}=0.339.
$$

The cutoff is $\Lambda=804$ meV, far above $kT=25.9$ meV. The reason is that the electron states at the edge are nearly full. Since $d\mu_e/dN=kT/[N_ef_e(0)]$, the electron part of the occupation derivative is $f_e(1-f_e)/[N_ef_e(0)]$. It is only 0.094 at the edge but rises to 0.54 where $f_e=1/2$, about 100 meV higher. There the full weight $s$ is about $1.8s_0$. Thus $s$ stays above $s_0$ over a range several times wider than $kT$, which raises the integrals over $s/s_0$ in $\ln\Lambda$. Part of $\Lambda$ comes from parabolic states near or beyond the depth of a real well. Dropping transitions more than 0.2 eV above the edge gives 673 meV and lowers the broadened peak value found below from 1.25 to 1.19; dropping those above 0.3 eV gives 769 meV and 1.24.

For the sharp edge, the principal-value integral gives $\alpha=1.36$ at $x=10$ meV, 2.13 at 1 meV and 4.33 at 0.001 meV. The logarithmic law at the last point gives $\ln(804/0.001)/\pi=4.33$. The divergence is weak: by the same law, $\alpha=10$ requires $x=1.8\times10^{-14}$ eV. The sharp model fails to assign a finite value at its own peak, but it does not predict large values at ordinary detunings.

Now let $T_2=0.10$ ps, so $\gamma=6.58$ meV. To estimate the peak shift, differentiate the Fermi functions at the edge, using electron energy $xm_r/m_e$ and hole energy $xm_r/m_h$:
$$
\frac{|F_0'|}{F_0}=\frac{0.769(0.954)(0.046)+0.231(0.604)(0.396)}{(0.02585\ \text{eV})(0.558)}+\frac1{0.800\ \text{eV}}.
$$
This is about 7.4 eV$^{-1}$, whose inverse is 135 meV. The estimate is $x_p\simeq\sqrt{6.58\times135/\pi}=17$ meV. The full broadened spectrum peaks at 15.5 meV, or 0.8155 eV.

At that peak the differential gain is 3600 cm$^{-1}$ and the differential index is $-0.0546$, both per $10^{12}$ cm$^{-2}$. With $E/\hbar c=4.13\times10^4$ cm$^{-1}$,
$$
\alpha_p=\frac{2(4.13\times10^4)(0.0546)}{3600}=1.25.
$$
The small-width law also gives $\ln(804/15.5)/\pi=1.26$, but this closeness is partly accidental. Keeping $\gamma$ in the near-edge expression for $\mathcal R$ gives 1.41, so corrections of order ten per cent are present and partly cancel.

At the nominal edge the same broadened well has $\alpha=2.79$, more than twice the peak value. The photon energy must therefore be specified along with the width. With all else fixed, reducing $\gamma$ from 10 to 0.0001 meV raises the peak value from 1.17 to 3.00, and the edge value from 2.47 to 10.1. The numerical output lists the intermediate widths.

## When the edge moves

Carriers also shrink the band gap. Near a sharp edge the response before differentiation contains $-(I_0/\pi)\ln(-\zeta)$, where $I_0$ is the edge inversion. If $E_t$ depends on $N$, then at fixed photon energy $d\zeta/dN=-E_t'$, where $E_t'=dE_t/dN$. This adds
$$
\frac{I_0E_t'}{\pi x}
$$
to the real differential response. The pole is stronger than the logarithm. For a shrinking gap it is negative above the edge, so the sharp-edge $\alpha$ eventually turns negative instead of growing positively. The logarithmic statement needs a fixed edge.

As a rough model, let the gap shrink by 20 meV at $10^{12}$ cm$^{-2}$ and scale as $N^{1/3}$. Then $E_t'=-5.09$ meV per $10^{12}$ cm$^{-2}$. With $\gamma=6.58$ meV the pole is rounded as well, and the peak value changes moderately, from 1.25 to 1.03.

## Comparison with a real well

The density and dephasing time are plausible for a laser well, but the calculated material gain, about 4000 cm$^{-1}$, is high for a laser near threshold, where roughly 1000 cm$^{-1}$ is a more usual scale. It assumes a Kane energy $E_P=25$ eV, $|p|^2=m_0E_P/4$ for in-plane polarisation and a heavy-hole state, and $n_b=3.4$. Measured $\alpha$ values for such lasers are often roughly 2 or more, above the model's 1.25. Lowering the density to $0.86\times10^{12}$ cm$^{-2}$, where the model's peak gain is 1000 cm$^{-1}$, does not close the gap: $\alpha$ is then 1.18 at the peak and 2.10 at the nominal edge. Real devices break several assumptions. The free-carrier plasma adds $-e^2\hbar^2/(\varepsilon_0m_rE^2L)$ to $d\varepsilon_1/dN$ and raises $\alpha$ by 0.29; with gap shrinkage included too, the result is 1.31. A second hole level, placed 58 meV away by an infinite-wall estimate with growth-direction mass $0.4\,m_0$, changes the original 1.25 to 1.27 through its share of the holes. Heating to 350 K at fixed density, edge and width gives 1.19. Coulomb enhancement is not included: the unscreened two-dimensional exciton energy, 9.6 meV for a relative permittivity of 14, exceeds $\gamma$, so this omission may matter even though the carriers screen the interaction. Nonparabolic bands, transitions between higher subbands, band mixing and non-Lorentzian dephasing are also omitted, and their effects on $\alpha$ are not estimated here.

Finite broadening is thus essential for a finite $\alpha$ at the gain peak of this fixed-edge model. It also sets where that peak lies: for this well with $T_2=0.10$ ps, $\alpha$ at the displaced peak is about half its value at the nominal edge, with a ratio of 0.45 at $N=1.50\times10^{12}$ cm$^{-2}$ and 0.56 at $0.86\times10^{12}$ cm$^{-2}$.

## Computed results

```
edge energy: 0.800 eV; well width: 7.0 nm
edge wavelength: 1550 nm
temperature: 300 K; kT: 25.85 meV
sheet density: 1.50 1e12 cm^-2
masses e, h in plane, h growth: 0.045, 0.15, 0.4 m0
reduced mass: 0.0346 m0
Kane energy: 25 eV; index: 3.4
density scales N_e, N_h: 0.486, 1.620 1e12 cm^-2
edge inversion: 0.558 (dimensionless)
edge derivative s0: 0.3385 per 1e12 cm^-2
logarithm cutoff Lambda: 804.07 meV
sharp alpha at x = 10 meV: 1.360
sharp alpha at x = 1 meV: 2.126
sharp alpha at x = 0.1 meV: 2.862
sharp alpha at x = 0.01 meV: 3.595
sharp alpha at x = 0.001 meV: 4.328
sharp alpha gain per e-fold: 0.3183
x needed for sharp alpha = 10: 1.83e-14 eV
dephasing time: 0.10 ps
half width gamma: 6.582 meV
gamma (meV) | peak offset (meV) | alpha edge | alpha peak
10 | 18.3388 | 2.465 | 1.173
6.582 | 15.5414 | 2.787 | 1.253
3 | 10.9771 | 3.379 | 1.391
1 | 6.4961 | 4.168 | 1.566
0.1 | 2.0746 | 5.707 | 1.917
0.01 | 0.6562 | 7.188 | 2.272
0.0001 | 0.0656 | 10.122 | 2.998
peak alpha gain per e-fold of 1/gamma: 0.1588
Gaussian sigma: 0.0010 meV; edge alpha: 9.061
example peak energy: 0.8155 eV
example material gain: 4031 cm^-1
differential gain: 3600 cm^-1 per 1e12 cm^-2
differential index: -0.05456 per 1e12 cm^-2
example peak alpha: 1.253
plasma addition to alpha: 0.289
gap-shift coefficient at N=1: 20.0 meV
edge rate: -5.09 meV per 1e12 cm^-2
alpha with gap shift: 1.027
alpha with gap shift + plasma: 1.314
second hole level spacing: 57.6 meV
alpha with second hole level: 1.266
alpha at 350 K, same density: 1.194
static permittivity: 14.0 (relative)
unscreened 2D exciton energy: 9.61 meV
```
